# Why a Thicker Drift Layer May Block No More Voltage: test program

```python
"""
RESULT UNDER TEST
A uniformly doped drift layer (donor density N, thickness L) with a fixed
critical field F_c blocks, in atomic units,
    V = F_c*l - 2*pi*N*l**2/kappa,   l = min(L, W_c),
    W_c = kappa*F_c/(4*pi*N),
while its resistance times area is L/(N*mu) for every L.
Thickness beyond W_c adds resistance but no blocking voltage.

kappa: relative permittivity; mu: electron mobility; V: potential drop across the drift layer.
The formulas are evaluated in atomic units. The tests solve Poisson's equation
with mobile electrons in SI units, including an n+ substrate.
Material parameters are rough typical values for 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, hbar = const.e, const.hbar
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
field_au = const.physical_constants["atomic unit of electric field"][0]

# Inputs: densities in cm^-3, fields in MV/cm, layer thicknesses in um;
# the mesh step is in m.
doping, critical_field = 1e16, 2.5
kappa, mobility = 10.0, 900.0
temperature = 300.0
substrate_doping = 5e18
thermal_voltage = const.k * temperature / q
permittivity = kappa * const.epsilon_0
step = 10e-9


def formula(n_cm3, thickness_um, field_mvcm):
    """Atomic-unit formulas; returns W (um), V (V), R (mOhm cm2)."""
    n = n_cm3 * 1e6 * bohr**3
    length = thickness_um * 1e-6 / bohr
    field = field_mvcm * 1e8 / field_au
    mu = mobility * 1e-4 * hbar / (q * bohr**2)
    width = kappa * field / (4 * np.pi * n)
    used = min(length, width)
    voltage = field * used - 2 * np.pi * n * used**2 / kappa
    resistance = length / (n * mu) * hbar * bohr**2 / q**2
    return width * bohr * 1e6, voltage * hartree, resistance * 1e7


def solve_poisson(n_cm3, thickness_um, field_mvcm):
    """Newton solution with prescribed field at x=0 and potential 0 in n+.

    Electrons are in equilibrium with the n+ contact. Starting from zero
    potential, an upper solution, makes the Newton iterates descend."""
    edge = int(round(thickness_um * 1e-6 / step))
    count = edge + 30
    donors = np.full(count, substrate_doping * 1e6)
    donors[:edge] = n_cm3 * 1e6
    donors[edge] = 0.5e6 * (n_cm3 + substrate_doping)
    volume = np.full(count, step)
    volume[0] = step / 2
    phi = np.zeros(count)
    bands = np.zeros((3, count))
    bands[0, 1:] = -1 / step
    bands[2, :-1] = -1 / step
    stiffness = np.full(count, 2 / step)
    stiffness[0] = 1 / step
    for _ in range(3000):
        electrons = substrate_doping * 1e6 * np.exp(phi / thermal_voltage)
        slope = np.diff(np.append(phi, 0.0)) / step
        residual = -slope + np.append(field_mvcm * 1e8, slope[:-1])
        residual += volume * q / permittivity * (electrons - donors)
        bands[1] = stiffness + (volume * q / permittivity
                               * electrons / thermal_voltage)
        change = solve_banded((1, 1), bands, -residual)
        phi += change
        if np.max(np.abs(change)) < 1e-6:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    electrons = substrate_doping * 1e6 * np.exp(phi / thermal_voltage)
    field = np.diff(np.append(phi, 0.0)) / step
    return phi, field, electrons, edge


def blocked(n_cm3, thickness_um, field_mvcm):
    return -solve_poisson(n_cm3, thickness_um, field_mvcm)[0][0]


# Blocking voltage: formula against the solution with mobile electrons.
thicknesses = (5.0, 10.0, 20.0, 30.0)
rows = {}
for thickness in thicknesses:
    _, v_formula, r_formula = formula(doping, thickness, critical_field)
    v_solved = blocked(doping, thickness, critical_field)
    assert abs(v_solved / v_formula - 1) < 0.005
    rows[thickness] = (v_formula, v_solved, r_formula)
assert abs(rows[30.0][1] - rows[20.0][1]) < 1e-3
assert rows[5.0][1] < rows[10.0][1] < rows[20.0][1]
width, v_max, _ = formula(doping, 30.0, critical_field)
r_width = formula(doping, width, critical_field)[2]

# The outer part of the thick layer carries only the high-low step.
phi_thick = solve_poisson(doping, 20.0, critical_field)[0]
outer_voltage = -phi_thick[int(round(16e-6 / step))]
high_low = thermal_voltage * np.log(substrate_doping / doping)
assert abs(outer_voltage - high_low) < 1e-3

# Marginal voltage per thickness against the field at the far end.
gain = (blocked(doping, 10.5, critical_field)
        - blocked(doping, 9.5, critical_field))
end_field = critical_field * 100 * (1 - 10.0 / width)
assert abs(gain / end_field - 1) < 0.01


# Added resistance from the solved on-state electron density.
def resistance_solved(thickness):
    _, _, electrons, edge = solve_poisson(doping, thickness, 0.0)
    resistivity = 1 / (q * mobility * 1e-4 * electrons[:edge + 1])
    total = resistivity.sum() - (resistivity[0] + resistivity[-1]) / 2
    return total * step * 1e7


added_solved = resistance_solved(30.0) - resistance_solved(20.0)
added_formula = rows[30.0][2] - rows[20.0][2]
assert abs(added_solved / added_formula - 1) < 1e-3

# Same thickness with half the doping.
_, v_half, r_half = formula(doping / 2, 20.0, critical_field)
v_half_solved = blocked(doping / 2, 20.0, critical_field)
assert abs(v_half_solved / v_half - 1) < 0.005
assert v_half_solved > 1.5 * rows[20.0][1]


# Numerical search for the least resistance at fixed voltage.
def needed_thickness(n_cm3):
    slope = q * n_cm3 * 1e6 / permittivity
    peak = critical_field * 1e8

    def excess(length):
        x = np.linspace(0, length, 1001)
        f = np.maximum(peak - slope * x, 0)
        return np.sum((f[1:] + f[:-1]) / 2) * (x[1] - x[0]) - v_max

    return brentq(excess, 0.99 * v_max / peak, peak / slope)


def search_resistance(relative_doping):
    n_cm3 = relative_doping * doping
    conductivity = q * n_cm3 * 1e6 * mobility * 1e-4
    return needed_thickness(n_cm3) / conductivity * 1e7


search = minimize_scalar(search_resistance, bounds=(0.3, 0.999),
                         method="bounded", options={"xatol": 1e-6})
best_doping = search.x * doping
best_thickness = needed_thickness(best_doping) * 1e6
v_au = v_max / hartree
f_au = critical_field * 1e8 / field_au
best_n_formula = kappa * f_au**2 / (9 * np.pi * v_au) / bohr**3 / 1e6
best_l_formula = 1.5 * v_au / f_au * bohr * 1e6
assert abs(best_doping / best_n_formula - 1) < 2e-3
assert abs(best_thickness / best_l_formula - 1) < 2e-3
assert abs(search.fun / r_width - 27 / 32) < 1e-4

# Avalanche condition on solved fields; rough ionization coefficients.
electron_a, electron_b = 1.8e8, 33.0    # cm^-1, MV/cm
hole_a, hole_b = 3.4e8, 25.0            # cm^-1, MV/cm


def avalanche_integrals(n_cm3, thickness, peak):
    field = solve_poisson(n_cm3, thickness, peak)[1] / 1e8
    field = np.maximum(field, 0.01)
    alpha_n = electron_a * np.exp(-electron_b / field)
    alpha_p = hole_a * np.exp(-hole_b / field)
    dx = step * 100
    difference = (alpha_p - alpha_n) * dx
    from_left = np.cumsum(difference) - difference / 2
    to_right = difference.sum() - from_left
    hole_form = np.sum(alpha_p * np.exp(-to_right)) * dx
    electron_form = np.sum(alpha_n * np.exp(from_left)) * dx
    return hole_form, electron_form


def avalanche(n_cm3, thickness):
    peak = brentq(lambda f: avalanche_integrals(n_cm3, thickness, f)[0] - 1,
                  1.5, 4.0, xtol=1e-7)
    assert abs(avalanche_integrals(n_cm3, thickness, peak)[1] - 1) < 0.01
    voltage = blocked(n_cm3, thickness, peak)
    assert abs(voltage / formula(n_cm3, thickness, peak)[1] - 1) < 0.005
    return peak, voltage


aval = {thickness: avalanche(doping, thickness) for thickness in thicknesses}
aval_half = avalanche(doping / 2, 20.0)
assert abs(aval[20.0][1] - aval[30.0][1]) < 0.01
assert abs(aval[5.0][0] / aval[30.0][0] - 1) < 0.005
assert aval_half[0] < aval[20.0][0]
assert aval_half[1] > 1.5 * aval[20.0][1]

# Other neglected effects, with rough material parameters.
gap, tunnel_mass = 3.26, 0.2
band_density, donor_depth = 1.7e19, 0.08
gap_au = gap / hartree
tunnel_exponent = 2 * quad(
    lambda x: np.sqrt(max(2 * tunnel_mass * (gap_au - f_au * x), 0)),
    0, gap_au / f_au)[0]
assert tunnel_exponent > 50
n_one = band_density / 2 * np.exp(-donor_depth / thermal_voltage)
ionized = (-n_one + np.sqrt(n_one**2 + 4 * n_one * doping)) / (2 * doping)
hot_factor = (450 / temperature)**2.4
edge_efficiency = 0.85
substrate_r = 0.02 * 100e-4 * 1e3
extra_r = rows[20.0][2] - r_width
leak_drop = 1e-3 * extra_r * 1e-3 * 1e6
v_low_exact = formula(0.9 * doping, width, critical_field)[1]
v_low_thick = formula(0.9 * doping, 20.0, critical_field)[1]

print(f"Doping: {doping:.2e} cm^-3; critical field: {critical_field:.2f} MV/cm")
print(f"Permittivity: {kappa:.1f}; mobility: {mobility:.0f} cm2/Vs")
print(f"Temperature: {temperature:.0f} K; n+ doping: {substrate_doping:.1e} cm^-3")
print(f"Triangular width: {width:.2f} um = {width*1e-6/bohr:.4g} bohr")
print(f"Maximum voltage: {v_max:.1f} V = {v_max/hartree:.2f} hartree/e")
print(f"Resistance at triangular width: {r_width:.3f} mOhm cm2")
for thickness, (vf, vs, rf) in rows.items():
    print(f"L={thickness:.0f} um: V formula {vf:.1f} V, solved {vs:.1f} V, "
          f"R {rf:.3f} mOhm cm2")
print(f"10 um layer, share of maximum voltage: {100*rows[10.0][0]/v_max:.1f} %")
print(f"20 um layer, resistance beyond width: {extra_r:.3f} mOhm cm2")
print(f"20 um layer, resistance increase: {100*extra_r/r_width:.1f} %")
print(f"Voltage from 16 um to n+ contact: {outer_voltage:.3f} V")
print(f"High-low step expected: {high_low:.3f} V")
print(f"Gain near 10 um: solved {gain:.2f}, end field {end_field:.2f} V/um")
print(f"Added R, 20 to 30 um: solved {added_solved:.4f}, "
      f"formula {added_formula:.4f} mOhm cm2")
print(f"Half doping, 20 um: V formula {v_half:.1f} V, solved "
      f"{v_half_solved:.1f} V, R {r_half:.3f} mOhm cm2")
print(f"Best doping at maximum voltage above: {best_doping:.3e} cm^-3")
print(f"Best thickness: {best_thickness:.2f} um")
print(f"Best resistance: {search.fun:.3f} mOhm cm2")
print(f"Best/triangular resistance: {search.fun/r_width:.5f}")
print(f"Electron ionization: a={electron_a:.1e} cm^-1, b={electron_b:.0f} MV/cm")
print(f"Hole ionization: a={hole_a:.1e} cm^-1, b={hole_b:.0f} MV/cm")
for thickness, (peak, voltage) in aval.items():
    print(f"Avalanche L={thickness:.0f} um: peak {peak:.4f} MV/cm, "
          f"V {voltage:.1f} V")
print(f"Avalanche half doping, 20 um: peak {aval_half[0]:.4f} MV/cm, "
      f"V {aval_half[1]:.1f} V")
print(f"Gap: {gap:.2f} eV; gap/e over maximum voltage: {100*gap/v_max:.2f} %")
print(f"Edge efficiency {edge_efficiency:.2f}: V {edge_efficiency*v_max:.0f} V")
print(f"450 K, mobility as T^-2.4: resistance factor {hot_factor:.2f}")
print(f"Donor depth {donor_depth:.2f} eV: ionized share {100*ionized:.1f} %")
print(f"Band density {band_density:.1e} cm^-3: N/Nc {doping/band_density:.1e}")
print(f"Mobility 20 % lower: resistance factor {1/0.8:.2f}")
print(f"Tunnel mass {tunnel_mass:.1f} m_e: WKB exponent {tunnel_exponent:.1f}")
print(f"Substrate 100 um, 0.02 Ohm cm: R {substrate_r:.2f} mOhm cm2")
print(f"Leakage 1 mA/cm2: drop in surplus layer {leak_drop:.2f} uV")
print(f"Doping 10 % low, L={width:.2f} um: V {v_low_exact:.1f} V")
print(f"Doping 10 % low, L=20 um: V {v_low_thick:.1f} V")
print("all assertions hold")
```

Printed output:

```
Doping: 1.00e+16 cm^-3; critical field: 2.50 MV/cm
Permittivity: 10.0; mobility: 900 cm2/Vs
Temperature: 300 K; n+ doping: 5.0e+18 cm^-3
Triangular width: 13.82 um = 2.611e+05 bohr
Maximum voltage: 1727.0 V = 63.47 hartree/e
Resistance at triangular width: 0.958 mOhm cm2
L=5 um: V formula 1023.8 V, solved 1025.2 V, R 0.347 mOhm cm2
L=10 um: V formula 1595.2 V, solved 1595.5 V, R 0.694 mOhm cm2
L=20 um: V formula 1727.0 V, solved 1727.2 V, R 1.387 mOhm cm2
L=30 um: V formula 1727.0 V, solved 1727.2 V, R 2.081 mOhm cm2
10 um layer, share of maximum voltage: 92.4 %
20 um layer, resistance beyond width: 0.429 mOhm cm2
20 um layer, resistance increase: 44.8 %
Voltage from 16 um to n+ contact: 0.161 V
High-low step expected: 0.161 V
Gain near 10 um: solved 68.86, end field 69.05 V/um
Added R, 20 to 30 um: solved 0.6935, formula 0.6935 mOhm cm2
Half doping, 20 um: V formula 3190.5 V, solved 3190.7 V, R 2.774 mOhm cm2
Best doping at maximum voltage above: 8.889e+15 cm^-3
Best thickness: 10.36 um
Best resistance: 0.808 mOhm cm2
Best/triangular resistance: 0.84375
Electron ionization: a=1.8e+08 cm^-1, b=33 MV/cm
Hole ionization: a=3.4e+08 cm^-1, b=25 MV/cm
Avalanche L=5 um: peak 2.6915 MV/cm, V 1121.4 V
Avalanche L=10 um: peak 2.6912 MV/cm, V 1786.9 V
Avalanche L=20 um: peak 2.6912 MV/cm, V 2001.5 V
Avalanche L=30 um: peak 2.6912 MV/cm, V 2001.5 V
Avalanche half doping, 20 um: peak 2.5418 MV/cm, V 3274.3 V
Gap: 3.26 eV; gap/e over maximum voltage: 0.19 %
Edge efficiency 0.85: V 1468 V
450 K, mobility as T^-2.4: resistance factor 2.65
Donor depth 0.08 eV: ionized share 97.5 %
Band density 1.7e+19 cm^-3: N/Nc 5.9e-04
Mobility 20 % lower: resistance factor 1.25
Tunnel mass 0.2 m_e: WKB exponent 71.9
Substrate 100 um, 0.02 Ohm cm: R 0.20 mOhm cm2
Leakage 1 mA/cm2: drop in surplus layer 0.43 uV
Doping 10 % low, L=13.82 um: V 1899.7 V
Doping 10 % low, L=20 um: V 1918.9 V
all assertions hold
```
